**Paraequilibrium conditions from constrained minimisation**

**1. Premises and notation**

Two phases, α (body-centred cubic) and γ (face-centred cubic), exchange matter across a mobile interface at fixed temperature T and pressure P. The system is closed. Each phase is homogeneous, and interfacial energy and elastic stress are left out of the Gibbs energy.

Carbon is interstitial. The metals j = 1, …, m are substitutional, and all are present. Let n_j^φ and n_C^φ be the amounts in phase φ, and let N^φ = Σ_j n_j^φ be its amount of metal. Compositions are referred to the metal:

u_j^φ = n_j^φ/N^φ, with Σ_j u_j^φ = 1,
y^φ = n_C^φ/N^φ.

The Gibbs energy G^φ(n_C, n_1, …, n_m) is smooth and homogeneous of degree one, with μ_i^φ = ∂G^φ/∂n_i. Euler's theorem then gives

G^φ = n_C^φ μ_C^φ + Σ_j n_j^φ μ_j^φ.  (1)

G^φ is also taken to be convex in the amounts, and strictly convex in y at fixed u_j.

The kinetic constraint is that carbon moves freely between the phases while the ratios of the metals stay frozen. Both phases therefore carry the alloy's values u_j:

n_j^α = u_j N^α, n_j^γ = u_j N^γ.  (2)

**2. Stationarity under the constraint**

Conservation of metal and carbon requires dN^γ = −dN^α and dn_C^γ = −dn_C^α. By (2), dn_j^φ = u_j dN^φ. The change of the total Gibbs energy is therefore

dG = (μ_C^α − μ_C^γ) dn_C^α + [Σ_j u_j (μ_j^α − μ_j^γ)] dN^α.

The variations dn_C^α (carbon transfer) and dN^α (interface motion) are independent and can take either sign while both phases are present. Each coefficient must vanish:

μ_C^α = μ_C^γ,  (3)
Σ_j u_j (μ_j^α − μ_j^γ) = 0.  (4)

The individual μ_j need not be equal, because (2) forbids the exchange of one metal for another that would equalise them.

**3. Common tangent in the section of constant u_j**

Let g^φ(y) be the Gibbs energy per mole of metal at the frozen u_j. Differentiation at fixed metal content, followed by (1), gives

dg^φ/dy = μ_C^φ,
g^φ − y dg^φ/dy = Σ_j u_j μ_j^φ.

The first expression is the slope of the tangent to g^φ and the second is its intercept at y = 0. Conditions (3) and (4) equate slopes and intercepts, so one line L(y) touches g^α at y_α and g^γ at y_γ. Take y_α < y_γ.

This stationary state is a minimum. By convexity, L lies on or below both curves. For any permitted state with metal fractions f^α and f^γ and overall carbon content y_0,

f^α g^α(y^α) + f^γ g^γ(y^γ) ≥ f^α L(y^α) + f^γ L(y^γ) = L(y_0).

The last step holds because L is linear and f^α y^α + f^γ y^γ = y_0. For y_α < y_0 < y_γ the bound is reached when the phases have the tangent compositions and f^α = (y_γ − y_0)/(y_γ − y_α).

**4. Position relative to full equilibrium**

Full equilibrium minimises G over the same two phases without (2). Consider an alloy in the frozen section with y_α < y_0 < y_γ. By strict convexity, each single phase has a Gibbs energy above L(y_0). The para mixture reaches L(y_0) and is also available to the unconstrained system. Neither single phase is then the full equilibrium, and convexity of G^φ excludes a gain from splitting one phase into two regions of its own kind. The alloy lies in the full-equilibrium α + γ field.

The end point y_0 = y_α needs a separate argument. Let δ_j = μ_j^γ − μ_j^α at the para compositions, and suppose that the δ_j are not all zero. From homogeneous α of composition y_α, convert a small amount ε of metal to γ with carbon content y_γ and metal fractions u_j + ηv_j, where Σ_j v_j = 0. To first order in ε,

ΔG/ε = G^γ(y_γ, u + ηv) − y_γ μ_C^α − Σ_j (u_j + ηv_j) μ_j^α
 = η Σ_j v_j δ_j + O(η²).

The term of order η⁰ vanishes by (1), (3) and (4). Choose v_j = −(δ_j − δ̄), where δ̄ is the unweighted mean of the δ_j. Then Σ_j v_j δ_j = −Σ_j (δ_j − δ̄)². This is negative, since equal δ_j would all be zero by (4). For small positive η the conversion lowers G, so α alone is not the full equilibrium. Nor is γ alone, because g^γ(y_α) > L(y_α) = g^α(y_α). By continuity the same holds in a neighbourhood of this composition.

Exchanging the phases gives the result for y_γ. Both para boundaries thus lie inside the full-equilibrium two-phase field. If all δ_j vanish, the para tie-line is itself a full-equilibrium tie-line.

**5. Carbon-free limit**

Follow the para boundaries along a path in T or u_j on which y_α and y_γ both tend to zero, and let y μ_C → 0 there, as it does for a logarithmic μ_C. Equality of the intercepts g^φ − y μ_C then becomes

g^α(0) = g^γ(0).  (5)

This defines the T₀ condition of the carbon-free alloy: both phases have equal Gibbs energy at the same metal composition. The limit concerns the boundary compositions. Removing carbon from an alloy at fixed T and u_j, away from T₀, takes it out of the para two-phase field instead.

**6. A solvable model**

Assume ideal mixing of the metals and one interstitial site per metal atom in both phases, filled at random by carbon:

G^φ = Σ_j n_j (G_j^φ + RT ln u_j) + n_C h^φ + RT [n_C ln y + (N − n_C) ln(1 − y)].

Here G_j^φ is the molar Gibbs energy of pure metal j in phase φ, and h^φ is a carbon energy independent of composition. The mixing terms are convex and the others linear, as Section 1 requires. Differentiation gives

μ_C^φ = h^φ + RT ln[y/(1 − y)],
μ_j^φ = G_j^φ + RT ln u_j + RT ln(1 − y).

Define E_j = G_j^γ − G_j^α, a_j = exp(E_j/RT), κ = exp[−(h^α − h^γ)/RT] and r = (1 − y_α)/(1 − y_γ). Equality of μ_C gives y_α/(1 − y_α) = κ y_γ/(1 − y_γ), hence y_α = κ r y_γ. Inserting this in 1 − y_α = r(1 − y_γ) yields

y_γ = (r − 1)/[r(1 − κ)], y_α = κ(r − 1)/(1 − κ).  (6)

For κ < 1 both increase with r. The metals determine r as follows.

- **Paraequilibrium.** Condition (4) reads Σ_j u_j E_j = RT ln r, so r_P = Π_j a_j^(u_j), a geometric mean.
- **Full equilibrium.** Equality of each μ_j gives u_j^α r = u_j^γ a_j.
  - On the α boundary u_j^α = u_j, and Σ_j u_j^γ = 1 gives r_α = 1/Σ_j (u_j/a_j), a harmonic mean.
  - On the γ boundary u_j^γ = u_j, and Σ_j u_j^α = 1 gives r_γ = Σ_j u_j a_j, an arithmetic mean.

The inequality of the means, r_α ≤ r_P ≤ r_γ, places the para boundaries inside the full-equilibrium ones, in agreement with Section 4. At Σ_j u_j E_j = 0, which is (5) for this model, r_P = 1 and both para carbon contents vanish.

**7. Numerical illustration: a model Fe-C-Ni alloy at 973 K**

The alloy has u_Ni = 0.02 and u_Fe = 1 − u_Ni. The assumed model parameters are E_Fe = 0.5 kJ/mol, E_Ni = −5 kJ/mol and h^α − h^γ = 30 kJ/mol. They give κ = 0.0245, r_P = 1.0494, r_α = 1.0434 and r_γ = 1.0533. Equation (6) then gives the boundaries in moles of carbon per mole of metal:

| Boundary | Paraequilibrium | Full equilibrium |
|---|---|---|
| α side | 0.00124 | 0.00109 |
| γ side | 0.0482 | 0.0518 |

The para interval lies inside the full-equilibrium interval at both ends. Across the para interface, μ_j^γ − μ_j^α = E_j − RT ln r_P, which is 0.110 kJ/mol for Fe and −5.39 kJ/mol for Ni. Weighted by u_Fe and u_Ni, these differences cancel, as (4) requires. At this temperature the model's para field closes at u_Ni = E_Fe/(E_Fe − E_Ni) = 0.0909, where T₀ of the carbon-free alloy equals 973 K.